# Dislocation dilatation scattering and a mobility linear in temperature

For electrons of mass $0.023\,m_e$ crossing $10^{10}\ \mathrm{cm^{-2}}$ parallel edge dislocations, the model below gives a dislocation-limited mobility of $1.41\times10^5\ \mathrm{cm^2/Vs}$ at 200 K and $2.82\times10^5\ \mathrm{cm^2/Vs}$ at 400 K. Doubling the temperature doubles the mobility. The cause is a relaxation time proportional to the energy of motion across the lines.

## Model and result

The lines run along $z$ at random positions, with $N$ lines per area. The crystal is elastically isotropic with Poisson ratio $\nu$. Carriers have an isotropic parabolic mass $m$, and their band edge shifts by $E_1$ times the local dilatation. The current flows normal to the lines. Write $E_\perp=\hbar^2k_\perp^2/2m$ and let $b$ be the Burgers length. In the Born approximation, with Burgers vectors spread evenly in the plane,

$$\tau(E_\perp)=\frac{8\hbar E_\perp}{NE_1^2b^2}\left(\frac{1-\nu}{1-2\nu}\right)^2,\qquad
\mu=\frac{16\,e\hbar kT}{mNE_1^2b^2}\left(\frac{1-\nu}{1-2\nu}\right)^2. \tag{1}$$

The first formula is the momentum relaxation time derived below; the second holds for nondegenerate carriers. In SI units $E_1$ is in joules and $N$ in $\mathrm{m^{-2}}$. In $kT$, $k$ is Boltzmann's constant; elsewhere $k$ means $k_\perp$ unless stated.

## The dilatation field

For one line with Burgers vector along $+x$, take

$$u_x=\frac{b}{2\pi}\left[\theta_r+\frac{xy}{2(1-\nu)r^2}\right],\quad
u_y=-\frac{b}{2\pi}\left[\frac{1-2\nu}{4(1-\nu)}\ln r^2+\frac{x^2-y^2}{4(1-\nu)r^2}\right],$$

where $\theta_r$ is the polar angle. A counterclockwise circuit raises $u_x$ by $b$ and leaves $u_y$ unchanged, as required. The derivatives entering the dilatation are

$$\partial_xu_x=\frac{b}{2\pi}\left[-\frac{y}{r^2}+\frac{y(y^2-x^2)}{2(1-\nu)r^4}\right],\quad
\partial_yu_y=\frac{b}{2\pi}\left[-\frac{(1-2\nu)y}{2(1-\nu)r^2}+\frac{x^2y}{(1-\nu)r^4}\right].$$

The two $r^{-4}$ terms add to $y/[2(1-\nu)r^2]$, so

$$\Delta=\nabla\cdot\mathbf u=-\frac{b}{2\pi}\frac{1-2\nu}{1-\nu}\frac{y}{r^2}. \tag{2}$$

Equilibrium requires $(1-2\nu)\nabla^2\mathbf u+\nabla\Delta=0$. The angle and the logarithm are harmonic, while $\nabla^2\sin2\theta_r=-4\sin2\theta_r/r^2$, and likewise for the cosine. Hence

$$\nabla^2u_x=-\frac{b}{\pi(1-\nu)}\frac{xy}{r^4},\qquad
\nabla^2u_y=\frac{b}{2\pi(1-\nu)}\frac{x^2-y^2}{r^4}.$$

Multiplied by $1-2\nu$, these cancel $\partial_x\Delta$ and $\partial_y\Delta$ from (2).

The line must also carry no net force. With shear modulus $G$ and $D=Gb/[2\pi(1-\nu)]$, Hooke's law gives

$$\sigma_{xx}=-D\frac{y(3x^2+y^2)}{r^4},\quad \sigma_{yy}=D\frac{y(x^2-y^2)}{r^4},\quad \sigma_{xy}=D\frac{x(x^2-y^2)}{r^4}.$$

On a circle, the $x$ traction is odd in $\theta_r$ and the $y$ traction is $D\cos2\theta_r/r$. Both integrate to zero.

The potential energy is therefore

$$V=E_1\Delta=-A\frac{y}{r^2},\qquad A=\frac{E_1b}{2\pi}\frac{1-2\nu}{1-\nu}. \tag{3}$$

Its overall sign will not matter in the Born rate.

## From potential to relaxation time

Since $y/r^2=\partial_y\ln r$ and $\nabla^2\ln r=2\pi\delta(\mathbf r)$, the Fourier transform of $\ln r$ is $-2\pi/q^2$ for $q\ne0$. Differentiation multiplies it by $iq_y$. Thus

$$V_{\mathbf q}=\int d^2r\,V e^{-i\mathbf q\cdot\mathbf r}=\frac{2\pi iAq_y}{q^2},\qquad
|V_{\mathbf q}|^2=\frac{(2\pi A)^2\sin^2\phi_q}{q^2}, \tag{4}$$

where $\phi_q$ is the angle between $\mathbf q$ and the Burgers vector.

A straight line conserves $k_z$, and elastic scattering then conserves $k_\perp$. In an area $S$, the matrix element is $S^{-1}V_{\mathbf q}\sum_je^{-i\mathbf q\cdot\mathbf R_j}$. For random positions $\mathbf R_j$ the cross terms average to zero, and its mean square is $N|V_{\mathbf q}|^2/S$. Summing final states with $S\int d^2k'/(2\pi)^2$, and using $\int k'dk'\,\delta(E'-E)=m/\hbar^2$, gives

$$\frac1\tau=\frac{2\pi}{\hbar}N\int\frac{d^2k'}{4\pi^2}|V_{\mathbf q}|^2\delta(E'-E)(1-\cos\theta)
=\frac{Nm}{2\pi\hbar^3}\int_0^{2\pi}d\theta\,|V_{\mathbf q}|^2(1-\cos\theta). \tag{5}$$

The factor $1-\cos\theta$ is the fraction of forward momentum lost on turning through $\theta$.

For initial angle $\phi$, the transfer $\mathbf k'-\mathbf k$ is perpendicular to the bisector of the two wavevectors. Therefore

$$q^2=2k^2(1-\cos\theta),\qquad \sin^2\phi_q=\cos^2(\phi+\theta/2)=\tfrac12[1+\cos(2\phi+\theta)].$$

The factor $1-\cos\theta$ cancels, the remaining angular integral is $\pi$, and

$$\frac1\tau=\frac{Nm}{2\pi\hbar^3}\frac{4\pi^2A^2}{2k^2}\pi=\frac{\pi^2NmA^2}{\hbar^3k^2}. \tag{6}$$

Inserting $k^2=2mE_\perp/\hbar^2$ gives $\tau=2\hbar E_\perp/(\pi^2NA^2)$; substituting (3) gives (1). The mass cancels from $\tau$ at fixed energy.

## When this is a relaxation time

Equation (5) weights momentum loss, but a relaxation time also requires the collision integral to return the same angular function. From (4) and (6), its action on $g(\phi)$ is

$$C[g]=\frac1{\pi\tau}\int_0^{2\pi}d\theta\,\sin^2\phi_q\,\frac{g(\phi)-g(\phi+\theta)}{1-\cos\theta}, \tag{7}$$

with the small-angle singularity taken symmetrically. Use

$$\cos\phi-\cos(\phi+\theta)=\cos\phi(1-\cos\theta)+\sin\phi\sin\theta.$$

If all Burgers vectors lie along $x$, the first term contributes $\pi\cos\phi$. In the second, only the part of $\sin^2\phi_q$ odd in $\theta$, namely $-\tfrac12\sin2\phi\sin\theta$, survives. Since $\sin^2\theta/(1-\cos\theta)=1+\cos\theta$, it contributes $-\pi\sin\phi\sin2\phi$. Hence

$$C[\cos\phi]=\frac{\cos\phi-\sin\phi\sin2\phi}{\tau}=\frac{\cos\phi\cos2\phi}{\tau}.$$

This is not proportional to $\cos\phi$, so (6) is not a relaxation time for aligned Burgers vectors.

With equal numbers along two perpendicular directions, $\sin^2\phi_q$ is replaced by $(\sin^2\phi_q+\cos^2\phi_q)/2=1/2$. The second term then integrates to zero by symmetry, and $C[\cos\phi]=\cos\phi/\tau$. Equation (6) is now the relaxation time of the linearized Boltzmann equation for this Born scattering.

### All Burgers vectors parallel

The aligned case needs coupled harmonics. From $\int_0^{2\pi}(1-\cos p\theta)/(1-\cos\theta)\,d\theta=2\pi|p|$, equation (7) gives, for $n\ge1$,

$$\tau C[e^{in\phi}]=n e^{in\phi}+\frac n2e^{i(n+2)\phi}+\frac{|n-1|-1}{2}e^{i(n-2)\phi}.$$

For a field along $b$, put $g=\sum g_n\cos n\phi$ over odd $n$ and solve $\tau C[g]=\cos\phi$:

$$\tfrac12g_1+\tfrac12g_3=1,\qquad \frac{n-2}{2}g_{n-2}+ng_n+\frac n2g_{n+2}=0\quad(n\ge3).$$

Across $b$, sines replace cosines and the first coefficient $1/2$ becomes $3/2$. The mobility relative to (1) is $g_1$. Solving numerically with 300 odd harmonics gives 2.53 along $b$ and 0.72 across it. The direction of the difference follows from (4): momentum transfer along $b$ is suppressed. These ratios do not depend on energy, so both mobilities remain linear in $T$.

## Thermal average

For electrons of charge $-e$ in a field $F$ along $x$, the steady equation is $-eFv_xf_0'=-f_1/\tau$, where the prime denotes an energy derivative. Thus $f_1=eF\tau v_xf_0'$. The current is the sum of $-ev_xf_1$. For Boltzmann statistics $f_0'=-f_0/kT$, so

$$\mu=\frac{e}{kT}\langle v_x^2\tau\rangle=\frac{e}{mkT}\langle E_\perp\tau\rangle. \tag{8}$$

The last step uses $\langle v_x^2\rangle=E_\perp/m$ at fixed $E_\perp$. The two-dimensional density of states is constant, so $E_\perp$ has probability density $e^{-E_\perp/kT}/kT$ and $\langle E_\perp^2\rangle=2(kT)^2$. Since $\tau\propto E_\perp$,

$$\mu=\frac{2e}{m}\tau(kT), \tag{9}$$

which is the mobility in (1). Faster carriers are deflected less, and heating supplies more of them. Linearity assumes fixed $m$, $E_1$, $b$, $\nu$ and $N$.

### Lines in random directions

Now let $N$ be total line length per volume, with isotropic line directions and Burgers vectors evenly spread around each line. Let $k$ be the full wavevector and write (6) as $1/\tau=c/k_\perp^2$. One family removes momentum at the rate $\hbar\mathbf k_\perp c/k_\perp^2$. Its component along $\mathbf k$ is $\hbar c/k$, whatever the angle to the line. Averaging cancels the sideways components, leaving a relaxation rate $c/k^2$. Thus $\tau$ keeps its form with total energy $E$ in place of $E_\perp$. Using $v_x^2\to2E/3m$ and $\langle E^2\rangle=\tfrac{15}{4}(kT)^2$, the thermal factor 2 in (9) becomes $5/2$. The coefficient 16 in (1) becomes 20.

## Worked example

The inputs are $m=0.023\,m_e$, $E_1=5.0$ eV, $b=0.43$ nm, $\nu=0.35$ and $N=10^{10}\ \mathrm{cm^{-2}}=10^{-4}\ \mathrm{nm^{-2}}$. They are rough values in the regime of an n-type InAs film on GaAs, chosen because a small mass favours the Born approximation. At 300 K, $kT=0.02585$ eV. Then

$$A=\frac{5.0\times0.43}{2\pi}\frac{0.30}{0.65}=0.158\ \mathrm{eV\,nm},$$

$$\tau(kT)=\frac{8\hbar(0.02585\ \mathrm{eV})(4.694)}{(10^{-4}\ \mathrm{nm^{-2}})(5.0\ \mathrm{eV})^2(0.43\ \mathrm{nm})^2}=1.38\ \mathrm{ps},$$

$$\mu=\frac{2e(1.38\ \mathrm{ps})}{0.023\,m_e}=2.11\times10^5\ \mathrm{cm^2/Vs}.$$

Random line directions at the same $N$ give $2.64\times10^5\ \mathrm{cm^2/Vs}$ from the dilatation alone; in InAs the piezoelectric potential, discussed below, would lower this considerably.

## Limits of the linear law

**Born approximation.** On a straight path at angle $\phi$ to $b$, passing at signed distance $s$, the accumulated phase is

$$\chi=\frac{A}{\hbar v}\int_{-\infty}^{\infty}\frac{s\cos\phi+t\sin\phi}{s^2+t^2}dt=\pi\eta\cos\phi\,\mathrm{sgn}(s),\qquad \eta=\frac{mA}{\hbar^2k}.$$

The term odd in $t$ cancels in symmetric integration. The wave acquires a phase step across the line. Its scattered part is proportional to $\sin\chi$, where the Born approximation has $\chi$. With $X=\pi\eta$, averaging over $\phi$ multiplies the rate by

$$R(X)=\frac{\langle\sin^2\chi\rangle}{\langle\chi^2\rangle}=\frac{1-J_0(2X)}{X^2}\simeq1-\frac{X^2}{4}\quad(X\ll1),$$

where $J_0$ is the Bessel function. At $E_\perp=kT$ and 300 K, $X=1.2$, which is not small. Putting $1/R$ into the thermal average by quadrature raises the mobility by about 23%. The logarithmic slope between 290 and 310 K falls from 1 to about 0.8. This extends a small-angle result to all angles and overstates the error, so it is not a correction to apply. Solving the wave equation numerically for one line, with its potential screened over 33 nm, gives a momentum-loss rate at $E_\perp=kT$ that is 14% below the Born value for the same screened potential, where $R$ gives 31%. The figure depends weakly on the screening length: 11% at 16 nm and 15% at 65 nm.

**Nonparabolicity.** Let $E(1+\alpha E)=\hbar^2k^2/2m$, with total $k$ and $\alpha=1/(0.35\ \mathrm{eV})$, the inverse gap. Velocity is divided by $1+2\alpha E$, while the density of final states is multiplied by it. Hence $v_x^2\tau\propto k_\perp^4/(1+2\alpha E)^3$. Averaging this over $e^{-E/kT}d^3k$ numerically, without changes in Bloch overlap, gives 0.61 of the parabolic mobility at 300 K. The slope between 290 and 310 K becomes about 0.6.

The linear law thus requires $kT$ well above the energy where $X=1$, here $(1.2)^2kT\approx0.037$ eV, yet well below the gap. The example does not satisfy the first condition, and the second is met too weakly to keep the slope near 1. The exact doubling is a property of the parabolic Born model with an unscreened potential and nondegenerate carriers.

**Carrier density.** For $n=5\times10^{15}\ \mathrm{cm^{-3}}$, the effective density of states is $8.8\times10^{16}\ \mathrm{cm^{-3}}$. Replacing Boltzmann by Fermi-Dirac statistics raises the mobility by 1%. With relative permittivity 15 and $\kappa^2=ne^2/(\varepsilon kT)$, the screening length $1/\kappa$ is 65 nm. Static screening multiplies $V_{\mathbf q}$ by $q^2/(q^2+\kappa^2)$ and lowers the strain rate at $E_\perp=kT$ by 9%. At fixed $n$ the screening weakens on heating, so the strain-limited mobility rises by a factor of 1.90 between 200 and 400 K instead of 2. In InAs this applies only while doping sets $n$. Near 400 K, thermally created electrons and holes outnumber the doping assumed here and strengthen the screening, so the factor 1.90 does not describe the real material over this whole range.

**Line charge.** A line with $\lambda$ elementary charges per length has $|V_{\mathbf q}|=(e^2\lambda/\varepsilon)/(q^2+\kappa^2)$. Equation (5) then needs

$$\int_0^{2\pi}\frac{(1-\cos\theta)d\theta}{[\kappa^2+2k^2(1-\cos\theta)]^2}=\frac{2\pi}{\kappa(\kappa^2+4k^2)^{3/2}}.$$

This follows by differentiating $\int_0^{2\pi}d\theta/[\kappa^2+w(1-\cos\theta)]=2\pi/\sqrt{\kappa^4+2\kappa^2w}$ with respect to $w$, changing the sign, and setting $w=2k^2$. Therefore

$$\frac1{\tau_c}=\frac{Nm}{\hbar^3}\frac{(e^2\lambda/\varepsilon)^2}{\kappa(\kappa^2+4k^2)^{3/2}}.$$

For an assumed $\lambda=0.1\ \mathrm{nm^{-1}}$, the average (8) of this Born rate gives $9.1\times10^4\ \mathrm{cm^2/Vs}$ from charge alone, below the strain-limited value. The Born approximation is rough here: a partial-wave calculation with the same screened potential gives about $6.3\times10^4\ \mathrm{cm^2/Vs}$ if the line repels electrons and $1.2\times10^5\ \mathrm{cm^2/Vs}$ if it attracts them. In the Born approximation the mobility varies as $\lambda^{-2}$ at fixed screening, and equals the strain-limited value at $\lambda=0.066\ \mathrm{nm^{-1}}$; partial waves move this point to about 0.06 for repulsion and 0.07 for attraction. All these figures assume independent, linearly screened lines, which is marginal here. At $\lambda=0.1\ \mathrm{nm^{-1}}$ the lines carry $N\lambda=10^{16}$ charges per $\mathrm{cm^3}$, twice the free-electron density, so neutrality needs further ionized impurities whose scattering is not included. The 65 nm screening length is comparable to the 100 nm line spacing, and the potential reaches $kT$ about 20 nm from a line.

**A real film.** Lattice vibrations also scatter. With a rough lattice-limited mobility of $3\times10^4\ \mathrm{cm^2/Vs}$, adding inverse mobilities gives $2.6\times10^4\ \mathrm{cm^2/Vs}$, a drop of 12%. This understates the loss, because strain scatters slow electrons most. Adding the rates at each energy, then averaging numerically, gives a drop of about 18% if the lattice relaxation time does not depend on energy. The drop is about 26% if that time varies as $E^{-1/2}$ and 14% if it varies as $E$, with $E$ the total energy. The two separate mobilities would be equal near $7\times10^{10}\ \mathrm{cm^{-2}}$. At the example's density, the linear rise describes a minor part of the resistance and need not appear in the total mobility. Real films can also contain lines of mixed character and correlated positions; these effects, elastic anisotropy and core structure are not sized here.

**Piezoelectric potential.** In a zincblende crystal such as InAs, strain also creates electric polarization. For straight edge lines along a cube axis this produces no potential in the bulk. For other directions it does, and the linear law no longer covers all the scattering by strain. With a piezoelectric constant of $0.045\ \mathrm{C/m^2}$ and the screening length above, a Born estimate for random line directions gives, at total energy $kT$, a momentum-loss rate about 2.1 times that from the unscreened dilatation potential. The two matrix elements are a quarter cycle out of phase, so their rates add. At 300 K this lowers the random-line mobility from $2.64\times10^5$ to about $1.2\times10^5\ \mathrm{cm^2/Vs}$.

## Use in a transport code

Use $E_\perp$ in $\tau$ for parallel lines and total energy for the isotropic network. Do not replace (5) by the total scattering rate: without $1-\cos\theta$ its integral diverges at small angles. A Monte Carlo code that samples individual deflections therefore needs either the screened potential, whose total rate is finite, or a cutoff. For evenly spread Burgers vectors the integrand of (5) is constant in $\theta$. Removing $q<1/L$, with $kL\gg1$, removes $|\theta|<1/(kL)$, a fraction $1/(\pi kL)$ of the momentum relaxation rate. For $L=N^{-1/2}=100$ nm and $k=0.125\ \mathrm{nm^{-1}}$, the value at $E_\perp=kT$ and 300 K, this is 2.5%.
